# Hemispherical Emission of Debye Phonons and the Black Interface Conductance: a numerical check

```python
"""
Black (hemispherical) emission of low-temperature Debye phonons.
Result under test:
    q(T) = pi^2 kB^4 T^4 / (120 hbar^3) * S,   S = sum over branches of 1/c^2
q: one-way energy flux through a plane, T: temperature, c: sound speed.
Assumptions: omega = c k, isotropic speeds, Bose occupation, full transmission.
Example: MgO (side 1) against indium (side 2), rough typical material values.
Internal units are SI; fluxes are printed in W/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

kB, hbar, pi = const.k, const.hbar, np.pi


def flux_formula(T, S):
    return pi**2 * kB**4 * T**4 / (120 * hbar**3) * S


def branch_integrals(T, c):
    """Flux and energy density of one branch by quadrature over k and angle."""
    x, wx = np.polynomial.legendre.leggauss(160)
    mu, wmu = np.polynomial.legendre.leggauss(12)
    k_max = 60 * kB * T / (hbar * c)
    k, wk = 0.5 * k_max * (x + 1), 0.5 * k_max * wx
    energy = hbar * c * k / np.expm1(hbar * c * k / (kB * T))
    shell = 2 * pi * k**2 * energy / (2 * pi)**3
    mu_up, w_up = 0.5 * (mu + 1), 0.5 * wmu
    flux = np.sum(wk[:, None] * w_up * shell[:, None] * c * mu_up)
    density = np.sum(wk[:, None] * wmu * shell[:, None])
    return flux, density


def box_flux(step):
    """Sum over discrete box modes; hbar = kB = c = T = 1, step = 2 pi / L."""
    n = int(round(30 / step))
    side = step * np.arange(n + 1)
    weight = np.full(n + 1, 2.0)
    weight[0] = 1.0
    kz = step * np.arange(1, n + 1)
    k = np.sqrt(side[:, None, None]**2 + side[None, :, None]**2 + kz**2)
    terms = kz / np.expm1(k) * weight[:, None, None] * weight[None, :, None]
    return terms.sum() * step**3 / (2 * pi)**3


# Planck integral: quadrature, series, closed form
planck = quad(lambda x: x**3 / np.expm1(x), 0, 80, epsabs=1e-11)[0]
series = np.sum(6 / np.arange(1, 3001, dtype=float)**4)
assert abs(planck / (pi**4 / 15) - 1) < 1e-9
assert abs(series / planck - 1) < 1e-9

# Discrete modes of a finite box approach the continuum result
box_exact = pi**2 / 120
err_coarse = box_flux(0.5) / box_exact - 1
err_fine = box_flux(0.25) / box_exact - 1
assert abs(err_fine) < 0.006            # finite-box error of order step^2
assert abs(err_fine) < 0.4 * abs(err_coarse)

# Example inputs (rough typical values)
C11, C12, C44, rho1 = 300e9, 95e9, 155e9, 3600.0
rho2, cL2, cT2 = 7300.0, 2600.0, 900.0
plane_spacing = 0.21e-9
T1, T2 = 4.2, 4.0
bulk = (C11 + 2 * C12) / 3
shear = (C11 - C12 + 3 * C44) / 5
cL1 = np.sqrt((bulk + 4 * shear / 3) / rho1)
cT1 = np.sqrt(shear / rho1)
S1 = 1 / cL1**2 + 2 / cT1**2
S2 = 1 / cL2**2 + 2 / cT2**2
assert S1 < S2                          # MgO is the possible black emitter


def direct_flux(T):
    return branch_integrals(T, cL1)[0] + 2 * branch_integrals(T, cT1)[0]


for T in (1.0, T2, T1, 9.0):
    assert abs(direct_flux(T) / flux_formula(T, S1) - 1) < 1e-8
qT, uT = branch_integrals(T1, cT1)
assert abs(qT / (cT1 * uT / 4) - 1) < 1e-10
photon = 2 * branch_integrals(300.0, const.c)[0]
assert abs(photon / (const.sigma * 300.0**4) - 1) < 1e-7

# Conductance from the temperature derivative, and finite-difference flux
T_mean, dT = (T1 + T2) / 2, T1 - T2
G = 4 * flux_formula(T_mean, S1) / T_mean
G_numeric = (direct_flux(T_mean + 1e-3) - direct_flux(T_mean - 1e-3)) / 2e-3
assert abs(G_numeric / G - 1) < 1e-6
q_net = direct_flux(T1) - direct_flux(T2)
nonlinearity = q_net / (G * dT) - 1
assert abs(nonlinearity - (dT / (2 * T_mean))**2) < 1e-7


# Local energy temperature beside a black plane
def local_temperature(Ta, Tb):
    ua, ub = branch_integrals(Ta, cT1)[1], branch_integrals(Tb, cT1)[1]
    target = (ua + ub) / 2
    return brentq(lambda T: branch_integrals(T, cT1)[1] / target - 1,
                  Tb, Ta, xtol=1e-12)


T_local = local_temperature(T1, T2)
assert abs(T_local - ((T1**4 + T2**4) / 2)**0.25) < 1e-8
local_ratio = q_net / (T_local - T2) / G
Ta, Tb = 4.101, 4.099
small_ratio = ((direct_flux(Ta) - direct_flux(Tb))
               / (local_temperature(Ta, Tb) - Tb) / G)
assert abs(small_ratio - 2) < 0.005     # remaining error of order dT/T


# Acoustic mismatch: solve displacement and traction continuity
def transmitted_energy(a, b):
    """a, b: density * speed * cos(angle) on incident and far sides."""
    r, t = np.linalg.solve(np.array([[-1.0, 1.0], [a, b]]), np.array([1.0, a]))
    assert abs(r**2 + b / a * t**2 - 1) < 1e-9
    return b / a * t**2


def mean_transmission(rho_a, c_a, rho_b, c_b):
    critical = np.arcsin(min(1.0, c_a / c_b))

    def integrand(theta):
        sin_b = min(1.0, np.sin(theta) * c_b / c_a)
        a = rho_a * c_a * np.cos(theta)
        b = rho_b * c_b * np.sqrt(1 - sin_b**2)
        return 2 * np.sin(theta) * np.cos(theta) * transmitted_energy(a, b)
    return quad(integrand, 0, critical, epsabs=1e-10, epsrel=1e-8)[0]


trans12 = mean_transmission(rho1, cT1, rho2, cT2)
trans21 = mean_transmission(rho2, cT2, rho1, cT1)
assert abs((trans12 / cT1**2) / (trans21 / cT2**2) - 1) < 1e-5
assert trans21 < (cT2 / cT1)**2
a_test, b_test = rho1 * cL1, rho2 * cL2
trans_long = transmitted_energy(a_test, b_test)
assert abs(trans_long - 4 * a_test * b_test / (a_test + b_test)**2) < 1e-10
critical_deg = np.degrees(np.arcsin(cT2 / cT1))


# Elastic anisotropy from the Christoffel equation of a cubic crystal
def christoffel(k, c11, c12, c44):
    k = np.atleast_2d(k)
    eye = np.eye(3)
    return (c44 * np.sum(k**2, axis=1)[:, None, None] * eye
            + (c12 + c44) * k[:, :, None] * k[:, None, :]
            + (c11 - c12 - 2 * c44) * (k**2)[:, :, None] * eye)


def speeds_and_vz(k, c11, c12, c44):
    k = np.atleast_2d(k)
    w, e = np.linalg.eigh(christoffel(k, c11, c12, c44))
    omega = np.sqrt(w / rho1)
    ez = e[:, 2, :]
    along = np.einsum('nij,ni->nj', e, k)
    kz = k[:, 2][:, None]
    vz = (c44 * kz + (c12 + c44) * ez * along
          + (c11 - c12 - 2 * c44) * kz * ez**2) / (rho1 * omega)
    return omega, vz


def effective_S(c11, c12, c44, n):
    """Inversion symmetry maps all outgoing modes to |vz| on half a sphere."""
    x, w = np.polynomial.legendre.leggauss(n)
    mu, w = (x + 1) / 2, w / 2
    phi = 2 * pi * (np.arange(2 * n) + 0.5) / (2 * n)
    M, P = np.meshgrid(mu, phi, indexing='ij')
    R = np.sqrt(1 - M**2)
    k = np.stack([R * np.cos(P), R * np.sin(P), M], axis=-1).reshape(-1, 3)
    c, vz = speeds_and_vz(k, c11, c12, c44)
    weights = np.repeat(w, 2 * n) * 2 * pi / (2 * n)
    return np.sum(weights[:, None] * np.abs(vz) / c**3) / pi


k_test = np.array([0.31, 0.52, 0.79])
shift = np.array([0.0, 0.0, 1e-5])
om_plus = speeds_and_vz(k_test + shift, C11, C12, C44)[0]
om_minus = speeds_and_vz(k_test - shift, C11, C12, C44)[0]
vz_test = speeds_and_vz(k_test, C11, C12, C44)[1]
assert np.allclose((om_plus - om_minus) / 2e-5, vz_test, rtol=1e-5, atol=1e-2)
lame = bulk - 2 * shear / 3
S_check = effective_S(lame + 2 * shear, lame, shear, 40)
assert abs(S_check / S1 - 1) < 1e-8
S_aniso = effective_S(C11, C12, C44, 80)
assert abs(effective_S(C11, C12, C44, 50) / S_aniso - 1) < 2e-3
anisotropy = S_aniso / S1 - 1

# Lattice dispersion of a transverse branch
def dispersion_change(delta):
    def integrand(y):
        x = 2 / delta * np.sin(y * delta / 2)
        return y**2 * x / np.expm1(x) * np.cos(y * delta / 2)
    value = quad(integrand, 0, min(80, pi / delta), epsabs=1e-11, limit=200)[0]
    return value / (pi**4 / 15) - 1


delta = plane_spacing * kB * T1 / (hbar * cT1)
dispersion = dispersion_change(delta)
assert abs(dispersion / (10 * pi**2 * delta**2 / 63) - 1) < 0.02
cutoff_K = 2 * hbar * cT1 / (plane_spacing * kB)

# Dominant thermal phonons and photon comparison
x_peak = brentq(lambda x: 3 * (1 - np.exp(-x)) - x, 1, 5)
frequency = x_peak * kB * T1 / (2 * pi * hbar)
wavelength = cT1 / frequency
q1, q2 = flux_formula(T1, S1), flux_formula(T2, S1)
photon_ratio = const.sigma * T1**4 / q1

print(f"Planck integral, quadrature: {planck:.8f}")
print(f"Box sum error, mode steps 0.5 and 0.25: "
      f"{100*err_coarse:.3f} %, {100*err_fine:.3f} %")
print(f"MgO C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"MgO density (rough): {rho1/1000:.1f} g/cm^3")
print(f"MgO Voigt bulk and shear moduli: {bulk/1e9:.2f}, {shear/1e9:.2f} GPa")
print(f"MgO longitudinal speed: {cL1/1000:.3f} km/s")
print(f"MgO transverse speed: {cT1/1000:.3f} km/s")
print(f"In density (rough): {rho2/1000:.1f} g/cm^3")
print(f"In longitudinal, transverse speeds (rough): "
      f"{cL2/1000:.1f}, {cT2/1000:.1f} km/s")
print(f"S of MgO: {S1*1e6:.5f} s^2/km^2")
print(f"S of In: {S2*1e6:.4f} s^2/km^2")
print(f"S ratio MgO/In = largest mean transmission from In: {S1/S2:.4f}")
print(f"MgO and In incoming temperatures: {T1:.1f}, {T2:.1f} K")
print(f"Flux coefficient q/T^4 of MgO: "
      f"{flux_formula(1, S1)/1e4:.5f} W/(cm^2 K^4)")
print(f"Black flux of MgO at {T1:.1f} K: {q1/1e4:.4f} W/cm^2 = {q1:.4e} W/m^2")
print(f"Return flux for In at {T2:.1f} K: {q2/1e4:.4f} W/cm^2")
print(f"Transverse share of flux: {100*2/cT1**2/S1:.2f} %")
print(f"Net black flux: {q_net/1e4:.4f} W/cm^2 = {q_net:.4e} W/m^2")
print(f"Black conductance at {T_mean:.1f} K: {G/1e4:.4f} W/(cm^2 K) "
      f"= {G:.4e} W/(m^2 K)")
print(f"Excess of net flux over linear law: {100*nonlinearity:.4f} %")
print(f"Local energy temperature in MgO at plane: {T_local:.4f} K")
print(f"Local-temperature conductance / black conductance: {local_ratio:.4f}")
print(f"Same ratio for a 0.002 K difference: {small_ratio:.4f}")
print(f"In-plane shear mean transmission, MgO to In: {trans12:.4f}")
print(f"In-plane shear mean transmission, In to MgO: {trans21:.5f}")
print(f"Critical-angle bound on In to MgO shear: {(cT2/cT1)**2:.5f}")
print(f"Critical angle for shear in In: {critical_deg:.2f} degrees")
print(f"Longitudinal transmission at normal incidence: {trans_long:.4f}")
print(f"Anisotropic S of MgO, (001) plane: {S_aniso*1e6:.5f} s^2/km^2")
print(f"Flux change by anisotropy: {100*anisotropy:.2f} %")
print(f"MgO plane spacing (rough): {plane_spacing*1e9:.2f} nm")
print(f"Dispersion parameter delta at {T1:.1f} K: {delta:.5f}")
print(f"Transverse flux change by dispersion: {100*dispersion:.4f} %")
print(f"Transverse cutoff temperature: {cutoff_K:.0f} K")
print(f"Peak of spectral flux, x = h f/(kB T): {x_peak:.4f}")
print(f"Dominant phonon frequency: {frequency/1e9:.1f} GHz")
print(f"Transverse wavelength at that frequency: {wavelength*1e9:.2f} nm")
print(f"Vacuum photon flux / phonon flux at {T1:.1f} K: {photon_ratio:.2e}")
print("PASS")
```

It prints:

```
Planck integral, quadrature: 6.49393940
Box sum error, mode steps 0.5 and 0.25: -1.047 %, -0.263 %
MgO C11, C12, C44 (rough): 300, 95, 155 GPa
MgO density (rough): 3.6 g/cm^3
MgO Voigt bulk and shear moduli: 163.33, 134.00 GPa
MgO longitudinal speed: 9.747 km/s
MgO transverse speed: 6.101 km/s
In density (rough): 7.3 g/cm^3
In longitudinal, transverse speeds (rough): 2.6, 0.9 km/s
S of MgO: 0.06426 s^2/km^2
S of In: 2.6171 s^2/km^2
S ratio MgO/In = largest mean transmission from In: 0.0246
MgO and In incoming temperatures: 4.2, 4.0 K
Flux coefficient q/T^4 of MgO: 0.01637 W/(cm^2 K^4)
Black flux of MgO at 4.2 K: 5.0950 W/cm^2 = 5.0950e+04 W/m^2
Return flux for In at 4.0 K: 4.1917 W/cm^2
Transverse share of flux: 83.62 %
Net black flux: 0.9033 W/cm^2 = 9.0333e+03 W/m^2
Black conductance at 4.1 K: 4.5140 W/(cm^2 K) = 4.5140e+04 W/(m^2 K)
Excess of net flux over linear law: 0.0595 %
Local energy temperature in MgO at plane: 4.1037 K
Local-temperature conductance / black conductance: 1.9306
Same ratio for a 0.002 K difference: 1.9993
In-plane shear mean transmission, MgO to In: 0.8405
In-plane shear mean transmission, In to MgO: 0.01829
Critical-angle bound on In to MgO shear: 0.02176
Critical angle for shear in In: 8.48 degrees
Longitudinal transmission at normal incidence: 0.9112
Anisotropic S of MgO, (001) plane: 0.06367 s^2/km^2
Flux change by anisotropy: -0.92 %
MgO plane spacing (rough): 0.21 nm
Dispersion parameter delta at 4.2 K: 0.01893
Transverse flux change by dispersion: 0.0562 %
Transverse cutoff temperature: 444 K
Peak of spectral flux, x = h f/(kB T): 2.8214
Dominant phonon frequency: 246.9 GHz
Transverse wavelength at that frequency: 24.71 nm
Vacuum photon flux / phonon flux at 4.2 K: 3.46e-10
PASS
```
